# Why a saturated ALD cycle need not deposit a monolayer: a program that tests the result

```python
"""Growth per cycle in atomic layer deposition (ALD).
Result under test: the metal density added per cycle cannot exceed
    min(s, (s + L)/n, L/(n - m)),   L = 1/(2 sqrt(3) r^2),
s = OH density, r = ligand radius, n = ligands per precursor molecule,
m = most surface bonds per metal atom, L = densest flat ligand layer.
Lengths are in nm and areal densities in 1/nm^2 unless a name says otherwise.
Example: Ta2O5 from Ta(NMe2)5 and water, with rough typical inputs.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import linprog


def ligand_limit(radius):
    return 1 / (2 * math.sqrt(3) * radius**2)


def limits(oh, ligand_density, n, m):
    return (oh, (oh + ligand_density) / n, ligand_density / (n - m))


def ceiling(oh, radius, n=5, m=3):
    return min(limits(oh, ligand_limit(radius), n, m))


def best_population(oh, ligand_density, n, m):
    """Maximize total metal over populations having 1..m surface bonds."""
    bonds = np.arange(1, m + 1)
    answer = linprog(-np.ones(m), A_ub=[bonds, n - bonds],
                     b_ub=[oh, ligand_density], method="highs")
    assert answer.success
    return -answer.fun


def random_arrival(radius, oh, seed, n=5, m=3, attempts=40000):
    """Irreversible arrival on a periodic square, no later rearrangement.
    Returns final metal density, density at half dose, unreacted OH fraction.
    """
    rng = np.random.default_rng(seed)
    sites = rng.random((round(oh * BOX**2), 2)) * BOX
    free = np.ones(len(sites), dtype=bool)
    ligands = np.empty((n * len(sites), 2))
    ligand_count = metal_count = half_count = 0
    positions = rng.random((attempts, 2)) * BOX
    turns = rng.random(attempts) * 2 * math.pi
    for i in range(attempts):
        if i == attempts // 2:
            half_count = metal_count
        delta = sites - positions[i]
        delta -= BOX * np.round(delta / BOX)
        distance2 = (delta * delta).sum(axis=1)
        near = np.flatnonzero(free & (distance2 < REACH**2))
        if near.size == 0:
            continue
        bonded = near[np.argsort(distance2[near])[:m]]
        kept = n - len(bonded)
        angles = turns[i] + 2 * math.pi * np.arange(kept) / kept
        offset = 1.000001 * radius / math.sin(math.pi / kept)
        new = positions[i] + offset * np.column_stack(
            (np.cos(angles), np.sin(angles)))
        if ligand_count:
            gap = new[:, None, :] - ligands[None, :ligand_count, :]
            gap -= BOX * np.round(gap / BOX)
            if (gap * gap).sum(axis=2).min() < 4 * radius**2:
                continue
        ligands[ligand_count:ligand_count + kept] = new
        ligand_count += kept
        free[bonded] = False
        metal_count += 1
    return metal_count / BOX**2, half_count / BOX**2, free.mean()


# Inputs: rough typical values and assumed round parameters.
N_LIG, M_BOND = 5, 3
OH, RADIUS = 4.0, 0.25
BULKY_RADIUS, SPARSE_OH = 0.40, 1.0
FILM_DENSITY = 8.0                  # g/cm^3
TA_MASS, O_MASS = 180.948, 15.999   # g/mol
NME2_MASS = 14.007 + 2 * 12.011 + 6 * 1.008
TARGET = 5.0                        # nm
TEMPERATURE, HOT = 523.0, 623.0     # K
PRESSURE_TORR, STICKING, PULSE = 0.1, 1e-3, 0.5
BARRIER_EV, ATTEMPT_RATE = 1.7, 1e13
BOX, REACH = 10.0, 0.30             # simulation lengths, nm

# Counting ceiling against direct optimization of bond populations.
rng = np.random.default_rng(4)
winners = set()
for _ in range(100):
    n = int(rng.integers(2, 7))
    m = int(rng.integers(1, n))
    s, lig = rng.uniform(0.2, 12, 2)
    options = limits(s, lig, n, m)
    winners.add(int(np.argmin(options)))
    assert math.isclose(best_population(s, lig, n, m), min(options),
                        rel_tol=1e-6)
assert winners == {0, 1, 2}

# Smallest triangle in a saturated packing of unit-radius disks.
x, y = np.meshgrid(np.arange(0, 3.5, 0.005), np.arange(0.01, 5, 0.005))
side_a, side_b = np.hypot(x + 1, y), np.hypot(x - 1, y)
circumradius = side_a * side_b / (2 * y)
allowed = (side_a >= 2) & (side_b >= 2) & (circumradius <= 2)
smallest_area = y[allowed].min()
# Two triangles per disk; tolerance is set by the grid spacing.
assert abs(1 / (2 * smallest_area) - ligand_limit(1.0)) < 0.003

# Oxide monolayer and growth per cycle.
formula_mass = 2 * TA_MASS + 5 * O_MASS
ta_volume = 2 * FILM_DENSITY * 1e-21 * const.N_A / formula_mass
monolayer = ta_volume ** (2 / 3)
monolayer_height = ta_volume ** (-1 / 3)
lig_max = ligand_limit(RADIUS)
c_max = ceiling(OH, RADIUS)
growth = c_max / ta_volume
mass_gain = c_max * 1e14 * formula_mass / 2 / const.N_A  # g/cm^2
assert math.isclose(mass_gain / FILM_DENSITY * 1e7, growth, rel_tol=1e-10)
cycles = math.ceil(TARGET / growth)
naive_cycles = math.ceil(TARGET / monolayer_height)

# Ligand size that would permit a monolayer with unlimited OH.
needed_radius = math.sqrt(
    1 / (2 * math.sqrt(3) * (N_LIG - M_BOND) * monolayer))
assert math.isclose(best_population(1000, ligand_limit(needed_radius),
                                    N_LIG, M_BOND), monolayer, rel_tol=1e-6)

# Gas flux from its formula and from the Maxwell velocity distribution.
molecule_mass = (TA_MASS + 5 * NME2_MASS) * 1e-3 / const.N_A
pressure = PRESSURE_TORR * const.torr
thermal = const.k * TEMPERATURE
flux_si = pressure / math.sqrt(2 * math.pi * molecule_mass * thermal)
speed = math.sqrt(thermal / molecule_mass)
mean_inward = speed * quad(
    lambda u: u * math.exp(-u * u / 2) / math.sqrt(2 * math.pi), 0, 12)[0]
assert math.isclose(flux_si, pressure / thermal * mean_inward, rel_tol=1e-7)
flux = flux_si * 1e-18
rate = STICKING * flux


def uptake(time):
    return c_max * (1 - math.exp(-rate * time / c_max))


test_time = 0.03
ode = solve_ivp(lambda t, c: rate * (1 - c / c_max), (0, test_time), [0],
                rtol=1e-9, atol=1e-11)
assert math.isclose(ode.y[0, -1], uptake(test_time), rel_tol=1e-6)
time_99 = c_max * math.log(100) / rate

# Random arrival: ceiling, saturation and causes of reduced uptake.
cases = {"base": (RADIUS, OH), "bulky ligand": (BULKY_RADIUS, OH),
         "sparse OH": (RADIUS, SPARSE_OH), "tiny ligand": (0.02, OH)}
simulated = {}
for index, (name, (radius, oh)) in enumerate(cases.items()):
    simulated[name] = random_arrival(radius, oh, seed=20 + index)
    final, half, unreacted = simulated[name]
    assert 0 < final <= ceiling(oh, radius)
    # A few late arrivals are expected in a finite random packing.
    assert final - half <= 0.15 * final
assert simulated["bulky ligand"][0] < simulated["base"][0]
assert simulated["sparse OH"][0] < simulated["base"][0]
assert simulated["base"][2] > 0.10
assert simulated["tiny ligand"][2] < 0.02


def decomposed(temperature):
    k = ATTEMPT_RATE * math.exp(
        -BARRIER_EV * const.e / (const.k * temperature))
    return -math.expm1(-k * PULSE)


def show(label, oh, radius):
    c = ceiling(oh, radius)
    print(f"{label}: {c:.3f} Ta/nm^2, {c / ta_volume:.4f} nm/cycle, "
          f"{100 * c / monolayer:.1f} % of monolayer")


print(f"Ligands per molecule n = {N_LIG}; most surface bonds m = {M_BOND}")
print(f"OH density: {OH:.1f} /nm^2; ligand radius: {RADIUS:.2f} nm")
print(f"Film density: {FILM_DENSITY:.1f} g/cm^3")
print(f"Ta2O5 molar mass: {formula_mass:.2f} g/mol")
print(f"Ta volume density: {ta_volume:.2f} /nm^3")
print(f"Monolayer Ta density: {monolayer:.3f} /nm^2")
print(f"Monolayer thickness: {monolayer_height:.4f} nm")
print(f"Greatest flat ligand density: {lig_max:.3f} /nm^2")
for label, value in zip(("site", "joint", "ligand"),
                        limits(OH, lig_max, N_LIG, M_BOND)):
    print(f"Base {label} limit: {value:.3f} Ta/nm^2")
show("Base ceiling", OH, RADIUS)
print(f"Released ligands per Ta at ceiling: {OH / c_max:.2f}")
print(f"Mass gain at ceiling: {mass_gain * 1e9:.1f} ng/cm^2 per cycle")
print(f"Joint regime starts at OH = {lig_max / (N_LIG - 1):.3f} /nm^2")
print("Joint regime ends at OH = "
      f"{M_BOND * lig_max / (N_LIG - M_BOND):.3f} /nm^2")
show("Unlimited OH", 1e6, RADIUS)
print(f"Bulky ligand radius: {BULKY_RADIUS:.2f} nm; its greatest density: "
      f"{ligand_limit(BULKY_RADIUS):.3f} /nm^2")
show("Bulky ligand", OH, BULKY_RADIUS)
print(f"Sparse OH density: {SPARSE_OH:.1f} /nm^2")
show("Sparse OH", SPARSE_OH, RADIUS)
print(f"Ligand radius for monolayer, unlimited OH: {needed_radius:.3f} nm")
print(f"Target film: {TARGET:.1f} nm; least cycles at ceiling: {cycles}")
print(f"Cycles in one-monolayer picture: {naive_cycles}")
print("Greatest film from that many cycles: "
      f"{naive_cycles * growth:.2f} nm")
print(f"Temperature: {TEMPERATURE:.0f} K; precursor: {PRESSURE_TORR} Torr")
print(f"Assumed sticking: {STICKING:.0e}; pulse: {PULSE:.1f} s")
print(f"Precursor flux: {flux:.3e} /nm^2/s")
print(f"Time to 99 % of saturation: {time_99:.3f} s")
for time in (0.02, PULSE, 10 * PULSE):
    print(f"Uptake after {time:.2f} s: {uptake(time):.3f} Ta/nm^2")
print(f"Unfilled fraction after pulse: {math.exp(-rate*PULSE/c_max):.1e}")
print(f"Simulation: side {BOX:.0f} nm, bond reach {REACH:.2f} nm")
for name, (final, half, unreacted) in simulated.items():
    print(f"Random arrival, {name}: half dose {half:.2f}, full {final:.2f} "
          f"Ta/nm^2; unreacted OH {100 * unreacted:.1f} %")
print("Random-arrival base growth: "
      f"{simulated['base'][0] / ta_volume:.4f} nm/cycle")
for radius in (0.23, 0.27):
    show(f"Ligand radius {radius:.2f} nm", OH, radius)
for oh in (3.0, 5.0):
    show(f"OH density {oh:.1f} /nm^2", oh, RADIUS)
stacked = min(limits(OH, 1.5 * lig_max, N_LIG, M_BOND))
print(f"With 1.5 ligand layers: {stacked:.3f} Ta/nm^2, "
      f"{100 * stacked / monolayer:.1f} % of monolayer")
print(f"Assumed decomposition barrier: {BARRIER_EV:.1f} eV; "
      f"attempt rate: {ATTEMPT_RATE:.0e} /s")
for temperature in (TEMPERATURE, HOT):
    print(f"Decomposed in one pulse at {temperature:.0f} K: "
          f"{100 * decomposed(temperature):.3f} %")
print("all good")
```

It prints:

```
Ligands per molecule n = 5; most surface bonds m = 3
OH density: 4.0 /nm^2; ligand radius: 0.25 nm
Film density: 8.0 g/cm^3
Ta2O5 molar mass: 441.89 g/mol
Ta volume density: 21.80 /nm^3
Monolayer Ta density: 7.805 /nm^2
Monolayer thickness: 0.3579 nm
Greatest flat ligand density: 4.619 /nm^2
Base site limit: 4.000 Ta/nm^2
Base joint limit: 1.724 Ta/nm^2
Base ligand limit: 2.309 Ta/nm^2
Base ceiling: 1.724 Ta/nm^2, 0.0791 nm/cycle, 22.1 % of monolayer
Released ligands per Ta at ceiling: 2.32
Mass gain at ceiling: 63.2 ng/cm^2 per cycle
Joint regime starts at OH = 1.155 /nm^2
Joint regime ends at OH = 6.928 /nm^2
Unlimited OH: 2.309 Ta/nm^2, 0.1059 nm/cycle, 29.6 % of monolayer
Bulky ligand radius: 0.40 nm; its greatest density: 1.804 /nm^2
Bulky ligand: 0.902 Ta/nm^2, 0.0414 nm/cycle, 11.6 % of monolayer
Sparse OH density: 1.0 /nm^2
Sparse OH: 1.000 Ta/nm^2, 0.0459 nm/cycle, 12.8 % of monolayer
Ligand radius for monolayer, unlimited OH: 0.136 nm
Target film: 5.0 nm; least cycles at ceiling: 64
Cycles in one-monolayer picture: 14
Greatest film from that many cycles: 1.11 nm
Temperature: 523 K; precursor: 0.1 Torr
Assumed sticking: 1e-03; pulse: 0.5 s
Precursor flux: 7.667e+04 /nm^2/s
Time to 99 % of saturation: 0.104 s
Uptake after 0.02 s: 1.016 Ta/nm^2
Uptake after 0.50 s: 1.724 Ta/nm^2
Uptake after 5.00 s: 1.724 Ta/nm^2
Unfilled fraction after pulse: 2.2e-10
Simulation: side 10 nm, bond reach 0.30 nm
Random arrival, base: half dose 0.75, full 0.76 Ta/nm^2; unreacted OH 63.7 %
Random arrival, bulky ligand: half dose 0.31, full 0.33 Ta/nm^2; unreacted OH 85.0 %
Random arrival, sparse OH: half dose 0.43, full 0.44 Ta/nm^2; unreacted OH 46.0 %
Random arrival, tiny ligand: half dose 2.83, full 2.83 Ta/nm^2; unreacted OH 0.0 %
Random-arrival base growth: 0.0349 nm/cycle
Ligand radius 0.23 nm: 1.891 Ta/nm^2, 0.0867 nm/cycle, 24.2 % of monolayer
Ligand radius 0.27 nm: 1.592 Ta/nm^2, 0.0730 nm/cycle, 20.4 % of monolayer
OH density 3.0 /nm^2: 1.524 Ta/nm^2, 0.0699 nm/cycle, 19.5 % of monolayer
OH density 5.0 /nm^2: 1.924 Ta/nm^2, 0.0882 nm/cycle, 24.6 % of monolayer
With 1.5 ligand layers: 2.186 Ta/nm^2, 28.0 % of monolayer
Assumed decomposition barrier: 1.7 eV; attempt rate: 1e+13 /s
Decomposed in one pulse at 523 K: 0.021 %
Decomposed in one pulse at 623 K: 8.466 %
all good
```
